# Event times on a temperature ramp and the frozen-rate delay

## The result

A kinetic Monte Carlo state can be left through channels $i$ with Arrhenius rates $k_i(T)=\nu_i\exp(-E_i/k_BT)$, $E_i>0$. The temperature rises as $T(s)=T_0+\beta s$, with $\beta>0$ and $s$ the time since the state was entered. Let $R=\sum_i k_i$ be the total rate, and draw $u$ uniformly from $(0,1)$. The waiting time $\tau$ is the solution of

$$H(\tau)=\xi,\qquad H(s)=\int_0^s R\,ds',\qquad \xi=-\ln u. \tag{1}$$

If the rates are frozen at the start of the step, the wait is $\tau_f=\xi/R_0$ instead, with $R_0=R(T_0)$. This is never too early. Its error is governed by

$$a=\left.\frac{d\ln R}{ds}\right|_{s=0},\qquad \varepsilon=\frac{a}{R_0}, \tag{2}$$

where $\varepsilon$ is the growth of $\ln R$ during one frozen mean wait, extrapolated from its initial slope. If $\ln R$ is a concave function of $s$, every draw obeys

$$0\le\tau_f-\tau\le\frac{\varepsilon\xi-\ln(1+\varepsilon\xi)}{a}\le\frac{a\xi^2}{2R_0^2}. \tag{3}$$

The mean delay is therefore at most $a/R_0^2$, and it approaches this value when $\varepsilon\ll1$, provided the barriers are not small compared with $k_BT_0$, so that the temperature also changes by only a small fraction during one mean wait. In a long chain of events with a recurring channel list and small $\varepsilon$, freezing loses about $\ln[R(t)/R(0)]$ events by time $t$, whatever the ramp rate.

## One event by hand

Take an interstitial Mn atom in a GaAs epilayer that is heated at 1 K/s from 280 K. Channel 1 has a barrier of 0.80 eV and a prefactor of $10^{13}$ s$^{-1}$. Channel 2 has 0.90 eV and $3\times10^{13}$ s$^{-1}$. Each prefactor is summed over the equivalent hops of its class.

At 280 K the total rate is $R_0=0.04176$ s$^{-1}$, and channel 2 supplies a fraction 0.0454 of it. The rate-weighted mean barrier is

$$\langle E\rangle=0.80+0.0454\times0.10=0.8045\ \text{eV}.$$

Differentiating an Arrhenius rate gives $dk_i/dT=k_iE_i/(k_BT^2)$. Summing over channels, dividing by $R$ and multiplying by $dT/ds=\beta$ gives

$$\frac{d\ln R}{ds}=\frac{\beta\langle E\rangle}{k_BT^2},\qquad \langle E\rangle=\frac{\sum_ik_iE_i}{R}. \tag{4}$$

Here $a=0.1191$ s$^{-1}$, so $\varepsilon=0.1191/0.04176=2.85$.

Let the random number be $u=0.30$, so that $\xi=1.204$. The frozen wait is $1.204/0.04176=28.8$ s. During that time the sample would warm by 28.8 K, and a constant rate is not credible.

A better estimate lets the rate grow with its initial logarithmic slope, $R\approx R_0e^{as}$. Then

$$H(s)\approx\frac{R_0}{a}\left(e^{as}-1\right)=\frac{e^{as}-1}{\varepsilon}.$$

Setting this equal to $\xi$ gives $e^{as}=1+\varepsilon\xi$, and hence

$$s_0=\frac{\ln(1+\varepsilon\xi)}{a}=\frac{\ln(4.433)}{0.1191\ \text{s}^{-1}}=12.50\ \text{s}. \tag{5}$$

The full Arrhenius solution, found below, is 12.70 s. The event happens at 292.7 K, and freezing delays it by 16.1 s.

## Why the integrated rate is exponential

Let $P(s)$ be the probability that no event has happened by time $s$. An event in the next interval $ds$ has conditional probability $R\,ds$, so

$$\frac{dP}{ds}=-RP,\qquad P(0)=1,\qquad P(s)=e^{-H(s)}. \tag{6}$$

On a heating ramp $R\ge R_0>0$, so $H$ increases without bound and each $x>0$ is reached at one time $s_x$. Therefore

$$\Pr[H(\tau)>x]=\Pr[\tau>s_x]=e^{-H(s_x)}=e^{-x}.$$

Thus $H(\tau)$ is a unit exponential variate. So is $-\ln u$, because $\Pr[-\ln u>x]=\Pr[u<e^{-x}]=e^{-x}$. This proves (1).

The probability density for an event at $s$ through channel $i$ is $k_i(s)P(s)$. Dividing by the density for any event, $R(s)P(s)$, gives the channel probability $k_i/R$ at the event temperature. When the barriers differ, using the initial temperature would bias the choice as well as the clock.

For the 280 K start, 200,000 sampled events were compared with direct integration of the master equation. The sampled survival at 10 s was 0.4525, against 0.4543 from the master equation. Channel 2 received a share 0.0516 of the sampled events, against 0.0518. The frozen share, 0.0454, is about 12 % too small relative to the master-equation value.

## The integral in closed form

Changing variable from time to temperature, $ds=dT/\beta$, leaves integrals of $e^{-E_i/k_BT}$. They can be written with the exponential integrals

$$E_n(x)=\int_1^\infty\frac{e^{-xy}}{y^n}\,dy .$$

The subscripted function $E_n(x)$ is distinct from the barrier $E_i$. Integration by parts gives $E_2(x)=e^{-x}-xE_1(x)$, and differentiation under the integral gives $E_2'(x)=-E_1(x)$. With $x=E_i/k_BT$ we have $dx/dT=-x/T$, so

$$\frac{d}{dT}\left[T E_2(x)\right]=E_2(x)+T\left[-E_1(x)\right]\left(-\frac{x}{T}\right)=E_2(x)+xE_1(x)=e^{-x}.$$

The integrated total rate is therefore

$$H(s)=\sum_i\frac{\nu_i}{\beta}\left[T E_2\!\left(\frac{E_i}{k_BT}\right)\right]_{T_0}^{T_0+\beta s}. \tag{7}$$

No time grid is needed. For very small $\varepsilon$, however, (7) is a difference of nearly equal numbers. In double precision at $\varepsilon\approx10^{-13}$ it is typically off by about one per cent, and by ten per cent or more for some draws. There the frozen wait, whose relative error is about $\varepsilon\xi/2$, should be used instead. Inserting the wait found for the example returns $H=1.20397$, the drawn $\xi$.

## When the delay bounds hold

The lower bound in (3) needs only a rising rate. Since $R\ge R_0$, we have $H(s)\ge R_0s$. At $s=\tau$ this reads $\xi\ge R_0\tau$, or $\tau\le\xi/R_0=\tau_f$.

The upper bound needs concavity of $\ln R$. To find the condition, differentiate the mean barrier with the quotient rule:

$$\frac{d\langle E\rangle}{dT}=\frac{\langle E^2\rangle-\langle E\rangle^2}{k_BT^2}=\frac{\mathrm{Var}(E)}{k_BT^2}.$$

The variance uses the same rate weights as the mean. Differentiating $d\ln R/dT=\langle E\rangle/(k_BT^2)$ then gives

$$\frac{d^2\ln R}{dT^2}=-\frac{2\langle E\rangle}{k_BT^3}+\frac{\mathrm{Var}(E)}{k_B^2T^4}. \tag{8}$$

Since $T$ is linear in $s$, $\ln R$ is concave along the step if

$$\mathrm{Var}(E)\le2\langle E\rangle k_BT \tag{9}$$

throughout it. A single barrier has zero variance and always qualifies. Widely separated barriers can violate (9) near the temperature where the dominant channel changes, and the upper bound is then not guaranteed.

In the example the variance at 280 K is $4.3\times10^{-4}$ eV$^2$ and the limit is $3.9\times10^{-2}$ eV$^2$. Two barriers 0.10 eV apart can never have a variance above $0.10^2/4=2.5\times10^{-3}$ eV$^2$. The right side of (9) is at least $2(0.80\ \text{eV})k_BT$, which already exceeds this at 280 K and grows with $T$. Condition (9) therefore holds for every step starting at or above 280 K.

A concave function lies below its tangent, so $R(s)\le R_0e^{as}$ and $H(s)\le(e^{as}-1)/\varepsilon$. At $s=\tau$ this gives $e^{a\tau}\ge1+\varepsilon\xi$, or

$$\tau\ge\frac{\ln(1+\varepsilon\xi)}{a}. \tag{10}$$

The estimate (5) is thus a lower bound on the wait. Subtracting (10) from $\tau_f=\varepsilon\xi/a$ gives the first upper bound in (3). For the second, put $y=\varepsilon\xi$. The derivative of $y-\ln(1+y)$ is $y/(1+y)\le y$, so integration from zero gives $y-\ln(1+y)\le y^2/2$. Finally, $\varepsilon^2/a=a/R_0^2$.

For the draw above, the delay of 16.1 s lies under the logarithmic bound of 16.3 s. The quadratic bound, 49.5 s, is valid but loose because $\varepsilon\xi$ is not small.

## Solving for the event time

Newton's method works well on $\ln H(s)=\ln\xi$. Since $(\ln H)'=R/H$, the update is

$$s\leftarrow s+\frac{H(s)}{R(s)}\ln\frac{\xi}{H(s)},\qquad s_{\text{start}}=\frac{\ln(1+\varepsilon\xi)}{a}. \tag{11}$$

Under condition (9) it cannot overshoot. Write $\lambda(s)=d\ln R/ds$, which does not increase with $s$. Then

$$R(s)-R_0=\int_0^s\lambda(s')R(s')\,ds'\ge\lambda(s)H(s).$$

With $R'=\lambda R$, the second derivative of $\ln H$ is

$$\frac{R'H-R^2}{H^2}=\frac{R(\lambda H-R)}{H^2}\le-\frac{R_0R}{H^2}<0 .$$

So $\ln H$ is concave and its tangents lie above it. By (10) the starting point is at or before the root. From there, the tangent reaches the level $\ln\xi$ no later than the curve does, so each new iterate is also at or before the root. The iterates rise, are bounded, and can converge only where the update vanishes, at $H=\xi$. The example gives 12.5041, 12.6989 and 12.6996 s.

The algorithm for one event is as follows.

1. Compute $R_0$ and $a$ at the current temperature, and draw $\xi=-\ln u$.
2. Solve $H(\tau)=\xi$ with (7) and (11).
3. Advance the time by $\tau$ and the temperature by $\beta\tau$.
4. Choose channel $i$ with probability $k_i/R$ at the new temperature, change the state, and rebuild the channel list.

If the ramp stops at $s_e$ and the temperature is then held, first compare $\xi$ with $H(s_e)$. If $\xi$ is larger, the unused part is spent at the constant final rate $R_e$, and $\tau=s_e+[\xi-H(s_e)]/R_e$.

On a cooling ramp $R\le R_0$, so the inequality for $\tau_f$ reverses and freezing makes events too early. On cooling $H$ also stays bounded, so (1) has no solution when $\xi$ exceeds the final value of $H$, and no event occurs during the ramp. Cooling from 280 K at 1 K/s gives a limiting $H$ of 0.33, so 72 % of draws give no event. The bounds and the starting value used here are for heating.

## The mean delay in two limits

The mean of a positive waiting time is the integral of its survival probability. For the exponential-rate model $R=R_0e^{as}$, substitute $v=e^{as}$, $ds=dv/(av)$:

$$\langle\tau\rangle=\int_0^\infty e^{-(e^{as}-1)/\varepsilon}ds=\frac{e^{1/\varepsilon}}{a}\int_1^\infty\frac{e^{-v/\varepsilon}}{v}dv=\frac{e^{1/\varepsilon}E_1(1/\varepsilon)}{a}. \tag{12}$$

**Slow ramp or fast events, $\varepsilon\ll1$.** In this model $\tau=\ln(1+\varepsilon\xi)/a$. Expand the logarithm and use $\langle\xi^n\rangle=n!$:

$$\langle\tau\rangle\simeq\frac1a\left(\varepsilon-\varepsilon^2+2\varepsilon^3-6\varepsilon^4\right).$$

This is an asymptotic series. Subtracting it from $\langle\tau_f\rangle=1/R_0=\varepsilon/a$ gives

$$\langle\tau_f-\tau\rangle\simeq\frac{a}{R_0^2}\left(1-2\varepsilon+6\varepsilon^2\right). \tag{13}$$

To leading order, the delay relative to the frozen mean wait is $\varepsilon$ itself. At 320 K and 1 K/s, $\varepsilon=0.0337$ and the bracket is 0.939. The full Arrhenius calculation gives 0.937. At 0.1 K/s it gives 0.993, so the ratio moves towards one as the ramp slows.

**Fast ramp or rare events, $\varepsilon\gg1$.** Now $\ln(1+\varepsilon\xi)\approx\ln\varepsilon+\ln\xi$ for typical draws. The mean of $\ln\xi$ is $-\gamma$, with $\gamma=0.577$ Euler's constant, so

$$\langle\tau\rangle\approx\frac{\ln\varepsilon-\gamma}{a}. \tag{14}$$

At fixed $a$, the correct wait grows only logarithmically as $R_0$ falls, while the frozen wait grows as $1/R_0$. Physically, the sample warms until events become likely, and the initial rate hardly matters. This limit belongs to the exponential-rate model and needs $\beta\langle\tau\rangle\ll T_0$ to carry over to Arrhenius rates. For the example channels at 1 K/s the two conditions barely overlap: (14) lies below the Arrhenius mean by 17 % for a start at 270 K, 9 % at 260 K and 16 % at 230 K, so it is only a rough guide.

The three starts below use the same ramp rate, 1 K/s. The correct means use the full Arrhenius rates.

| Start (K) | $\varepsilon$ | Correct mean (s) | Frozen mean (s) |
|---|---:|---:|---:|
| 280 | 2.85 | 9.62 | 23.9 |
| 300 | 0.269 | 2.12 | 2.59 |
| 320 | 0.034 | 0.357 | 0.368 |

At 280 K the frozen mean is 2.5 times too long. Formula (12) gives 9.45 s there, 1.7 % below the correct mean. The sign follows from concavity: the model rate lies above the Arrhenius rate and shortens the wait. The small-$\varepsilon$ estimate $a/R_0^2$ would give a delay of 68 s instead of 14.3 s, so it serves there only as an upper bound. For these channels and this ramp, $\varepsilon=1$ at a start temperature of 288.6 K.

## Delay accumulated over many events

Suppose each hop leads to an equivalent site, so that the channel list recurs. The frozen algorithm updates the rates after every hop. Its errors still accumulate, because every step uses a rate that is already out of date.

Between hops, the frozen process has the constant event rate $R(t_{\text{last}})$, where $t_{\text{last}}$ is the time of the latest hop or, before the first hop, the start. The correct process has rate $R(t)$. The expected number of missing events is therefore

$$D(t)=\int_0^t\left\langle R(t')-R(t'_{\text{last}})\right\rangle dt'. \tag{15}$$

Let $A=t'-t'_{\text{last}}$ be the age of the frozen rate, and let $\lambda=d\ln R/dt'$ be the current slope. If $\lambda/R\ll1$, the rate changes little between hops and $R(t')-R(t'_{\text{last}})\approx\lambda RA$. Looking back from a given time, the age of a nearly Poisson process has mean $1/R$, apart from a brief transient at the start. The integrand is then $\lambda$, and

$$D(t)\approx\int_0^t\frac{d\ln R}{dt'}dt'=\ln\frac{R(t)}{R(0)}. \tag{16}$$

A slower ramp has a smaller error per event but proportionally more events, and the two effects cancel. Under condition (9), $\lambda$ does not increase while $R$ rises, so it is enough to check that $\varepsilon$ is small at the start.

From 320 to 345 K, (16) predicts 2.12 missing events. Simulations with 20,000 walkers gave $2.14\pm0.01$ at 1 K/s and $2.13\pm0.01$ at 0.5 K/s, where the uncertainties are standard errors. The expected correct totals are 241 and 482 events, so the relative deficits are about 0.9 % and 0.4 %.

Dividing the missing events by the current rate converts them to a time lag:

$$\Delta t\approx\frac{\ln[R(t)/R(0)]}{R(t)}. \tag{17}$$

For event 150 at 1 K/s this gives 0.113 s, and the simulation gives 0.114 s. With $r=R(t)/R(0)$, the lag is proportional to $(\ln r)/r$, whose derivative $(1-\ln r)/r^2$ vanishes at $r=e$. At leading order the lag therefore peaks at $1/[eR(0)]$, or 0.14 s here, and then shrinks although the event deficit keeps growing.

## The example beside a real epilayer

A barrier near 0.8 eV and a prefactor near $10^{13}$ s$^{-1}$ are model values. The barrier follows annealing and density-functional estimates of 0.7 to 0.8 eV for interstitial Mn in GaAs, but it is disputed: emission-channeling studies of dilute Mn report about 1.7 to 2.3 eV. With 1.7 eV and the same prefactor, the rate at 300 K would be $3\times10^{-16}$ s$^{-1}$, and $\varepsilon=1$ at 1 K/s would fall near 600 K, so the temperatures of the example should not be read as a prediction for real layers. The second path class is a model choice that exercises channel selection. The assumed acceptor density, $10^{16}$ cm$^{-3}$, is far below that of ferromagnetic (Ga,Mn)As, which contains Mn at the per cent level. Real layers break the assumption of a recurring channel list, because substitutional Mn acceptors attract the positively charged interstitial. With charge $2e$ and relative permittivity 12.9, the Coulomb energy equals $k_BT$ at 8.6 nm at 300 K. For randomly placed, fully ionised acceptors, 2.7 % of interstitials start inside that radius. The Mn level is about 0.11 eV deep, so in neutral material only some 80 to 90 % of the acceptors are ionised at 300 K and the fraction is 2.1 to 2.4 %. At that radius the attraction biases the hop direction slightly but hardly alters the clock: for twelve equivalent hops of 0.40 nm, each barrier shifted by half the Coulomb energy difference, the total rate changes by 0.01 % at 8.6 nm, 3 % at 2 nm and about 60 % at 1 nm. With an assumed hop length of 0.40 nm, the root-mean-square displacement after the 241 uncorrelated hops of the 1 K/s chain is $0.40\sqrt{241}=6.2$ nm, so others can reach it. Crossing the radius is not yet capture: in such a lattice walk at 330 K about 2 % of interstitials start inside it and about 3 % more enter from outside within 241 hops, but under 1 % come within 0.6 nm of an acceptor. At per cent Mn levels the isolated-hop model does not apply.

The rate of an isolated hop is sensitive to the barrier. An error of 0.05 eV changes the rate at 300 K by a factor of 6.9. Shifting both barriers by that amount would move $\varepsilon$ at 300 K from 0.27 to about 2 or about 0.04, which decides whether freezing is acceptable. Smaller effects at 300 K are a thermometer error of 1 K (11 % in rate), a Wigner tunnelling correction (11 % in rate for an assumed barrier frequency of $10^{13}$ Hz, an upper-end value, since a cosine barrier of 0.8 eV over 0.40 nm for Mn gives $2\times10^{12}$ Hz and 0.5 %), and a prefactor proportional to $T$ (3 % in slope). A depletion field of 0.044 MV/cm, the peak value for an assumed surface potential of 0.7 V, changes the summed rate of two opposed hops by only 0.2 %. It changes each of them by about 7 % in opposite senses, so the clock is barely affected but the walk drifts, by about 2 nm over 241 hops among twelve equivalent directions.

These sizes put the freezing error in proportion. In the 320 K chain, the lag of event 150 corresponds to 0.11 K, less than a 1 K thermometer error. For the single draw from 280 K, freezing shifts the event by 16 K. The numerical output lists the remaining digits and comparisons.

## Computed results

```
Ramp rate: 1.00 K/s
Channel 1: barrier 0.80 eV, prefactor 1.0e+13 1/s
Channel 2: barrier 0.90 eV, prefactor 3.0e+13 1/s
Barrier variance at 280 K: 4.334e-04 eV^2
Concavity limit 2<E>kT at 280 K: 3.882e-02 eV^2
Single draw: start 280 K, u = 0.30, xi = 1.20397
  R0 = 0.04176 1/s, a = 0.11909 1/s, eps = 2.8513
  Newton iterate 0: 12.50413427 s
  Newton iterate 1: 12.69887930 s
  Newton iterate 2: 12.69962396 s
  Newton iterate 3: 12.69962397 s
  correct wait 12.6996 s, event temperature 292.700 K
  integrated rate at that wait: 1.203973
  frozen wait 28.8274 s, delay 16.1278 s
  logarithmic upper bound on delay 16.3233 s
  quadratic upper bound on delay 49.4812 s
Sampled events for distribution test: 200000
  survival at 5 s: sampled 0.7530, master equation 0.7526
  survival at 10 s: sampled 0.4525, master equation 0.4543
  survival at 15 s: sampled 0.1880, master equation 0.1886
  channel 2 share: sampled 0.0516, master equation 0.0518, frozen 0.0454
Mean waits for three starting temperatures:
  280 K: R0 0.04176 1/s, a 0.11909 1/s, eps 2.8513
    correct 9.6172 s, exponential model 9.4538 s, frozen 23.9436 s
    mean delay 14.3264 s, small-eps estimate 68.2711 s
  300 K: R0 0.38637 1/s, a 0.10391 1/s, eps 0.2689
    correct 2.1155 s, exponential model 2.1118 s, frozen 2.5882 s
    mean delay 0.4728 s, small-eps estimate 0.6961 s
  320 K: R0 2.71589 1/s, a 0.09150 1/s, eps 0.0337
    correct 0.3566 s, exponential model 0.3566 s, frozen 0.3682 s
    mean delay 0.0116 s, small-eps estimate 0.0124 s
Start temperature where eps = 1: 288.55 K
320 K, ramp 1.0 K/s: mean delay / (a/R0^2) = 0.9368
320 K, ramp 0.1 K/s: mean delay / (a/R0^2) = 0.9931
Chain 320 to 345 K, 20000 walkers: ln(R_end/R_start) = 2.1242
  ramp 1.0 K/s: expected correct events 241.25, deficit 2.139 +/- 0.011
  ramp 0.5 K/s: expected correct events 482.50, deficit 2.134 +/- 0.010
  event 150 at 1 K/s: mean lag 0.1138 s, formula 0.1126 s
Neglect inputs: charge 2 e, relative permittivity 12.9, hop 0.40 nm
  acceptors 1.0e+16 cm^-3, surface potential 0.70 V
  rate factor for 0.05 eV barrier error: 6.92
  rate change for 1 K thermometer error: 10.9 %
  slope change for prefactor proportional to T: 3.2 %
  Wigner tunnelling correction, barrier frequency 1e13 Hz: 10.7 %
  peak depletion field: 0.0443 MV/cm
  field effect on opposed-hop total rate: 0.24 %
  Coulomb capture radius 8.64 nm, fraction initially inside 2.66 %
  rms random-walk distance in 1 K/s chain: 6.21 nm
```
